# The disc average in the screened hydrogen model

The screened hydrogen model replaces $\epsilon(q)$ by one constant per level, averaged uniformly over a disc in $q$. I drop that average for the 1s exciton. In a model monolayer of the MoTe$_2$ kind, the first-order correction raises the binding by 11.3 percent. Letting the orbital relax then adds more than the first-order term itself.

## Where the average enters

I use atomic units, a free-standing sheet of zero thickness, static screening and parabolic bands with reduced mass $\mu$. The sheet polarisability $\alpha$ is a length, and

$$\epsilon(q)=1+r_0q,\qquad r_0=2\pi\alpha,\qquad V(q)=-\frac{2\pi}{q\,\epsilon(q)} .$$

The model averages $\epsilon(q)$ over $q<1/a_n$:

$$\epsilon_n=2a_n^2\int_0^{1/a_n}q\,(1+r_0q)\,dq=1+\frac{2r_0}{3a_n}.$$

For $a_n$ it takes the mean radius of the hydrogenic $s$ state screened by $\epsilon_n$, $a_n=[3n(n-1)+1]\,\epsilon_n/(2\mu)$. Solving the resulting quadratic gives

$$E_n=-\frac{\mu}{2(n-\frac12)^2\epsilon_n^2},\qquad \epsilon_n=\frac12\left[1+\sqrt{1+\frac{32\pi\alpha\mu}{9n(n-1)+3}}\,\right].$$

Since $\epsilon_n\to1$ as $n\to\infty$, the series becomes 2D hydrogenic there. For 1s at large $\alpha\mu$, the binding $B_1=2\mu/\epsilon_1^2$ tends to $3/(4\pi\alpha)$, with no mass in it.

The assumption is the first integral. It fixes the weight $q\,dq$, the sharp edge at $1/a_n$, and the choice to average $\epsilon$ instead of $1/\epsilon$.

## What the energy weights instead

The model's 1s state is $\psi\propto e^{-r/a_1}$ with $a_1=\epsilon_1/(2\mu)$. Its density has the Fourier transform

$$\rho(q)=\left(1+\tfrac14q^2a_1^2\right)^{-3/2}.$$

In $\langle V\rangle=\int \frac{d^2q}{(2\pi)^2}\rho(q)V(q)$ the factor $q$ of the area element cancels the $1/q$ of the Coulomb interaction:

$$\langle V\rangle=-\int_0^\infty dq\,\frac{\rho(q)}{1+r_0q}.$$

So the potential energy averages $1/\epsilon(q)$ with weight $\rho(q)\,dq$. With $q=2t/a_1$ and $z=2r_0/a_1$ this is $\langle V\rangle=-(2/a_1)F(z)$, where

$$F(z)=\int_0^\infty\frac{dt}{(1+t^2)^{3/2}(1+zt)} .$$

To do the integral I split

$$\frac{1}{(1+t^2)(1+zt)}=\frac{1}{1+z^2}\left[\frac{z^2}{1+zt}+\frac{1-zt}{1+t^2}\right]$$

and set $t=\tan\theta$ in the first piece. The result is

$$F(z)=\frac{1-z}{1+z^2}+\frac{z^2\left[\sinh^{-1}z+\sinh^{-1}(1/z)\right]}{(1+z^2)^{3/2}} .$$

## The first correction

I take the hydrogen problem with constant $\epsilon_1$ as the unperturbed one. The perturbation is $V(r)+1/(\epsilon_1r)$, and $\langle1/r\rangle=2/a_1$, so

$$\Delta E=\frac{2}{a_1}\left[\frac1{\epsilon_1}-F(z)\right].$$

Because $B_1=1/(a_1\epsilon_1)$ and $\epsilon_1=1+z/3$, the relative change in binding depends on $z$ alone:

$$\boxed{\frac{\Delta B}{B_1}=2\left[\left(1+\frac z3\right)F(z)-1\right]}$$

For small $z$ it is $-4z/3$, so with weak screening the disc average overbinds. For large $z$, $F\to(\ln 2z-1)/z$ and the correction becomes $\frac23(\ln 2z-4)$, which is positive once $\ln 2z>4$ and grows without limit. The full expression has a zero at $z=$ 14.5.

## Size in the model monolayer

I assume $\alpha=$ 10 Å and $\mu=$ 0.3 electron masses. These are parameters of a model, so the energies below belong to the model and not to MoTe$_2$ itself. They give $\mu r_0=$ 35.6, $\epsilon_1=$ 7.41 and $z=$ 19.2.

The disc average gives a binding of 297 meV. The first-order correction adds 33.6 meV, or 11.3 percent. Part of why this is modest is cancellation: $z$ lies above the zero of the correction, but not far along a logarithm.

## Is first order enough?

I was not willing to trust a number that comes out of a cancellation, so I let the radius go free. For $\psi\propto e^{-r/a}$ and $b=r_0/a$, the energy in units of $1/r_0$ is

$$W(b)=\frac{b^2}{2\mu r_0}-2b\,F(2b).$$

At $a=a_1$ this reproduces the first-order energy. Its minimum lies at a larger radius. As a further check I diagonalised the same Hamiltonian in six exponentials $e^{-b_ir/r_0}$ with $b_i=4(3/2)^i$, $i=0,\dots,5$. Both calculations are variational, so each binding is a lower bound for the Hamiltonian with the full $\epsilon(q)$.

| Step | Mean radius (nm) | Kinetic energy (meV) | Binding (meV) |
|---|---|---|---|
| Disc average | 0.654 | 297 | 297 |
| First order, same orbital | 0.654 | 297 | 331 |
| One exponential, free radius | 1.13 | 99.4 | 417 |
| Six exponentials | – | – | 425 |

Relaxing the radius adds 85.8 meV, more than the first-order term. The full $\epsilon(q)$ therefore binds the model exciton by at least 43.0 percent more than the disc average does. The first-order shift is correct as a first-order shift, but it is a poor estimate of the whole error here.

The table shows the reason. The disc average makes the orbital too compact. Expanding it costs some attraction and saves more kinetic energy.

## What happens to the mass independence

At large $\mu r_0$ the minimisation can be done by hand. There $2bF(2b)\to\ln 4b-1$, so

$$W(b)\to\frac{b^2}{2\mu r_0}-\ln 4b+1,$$

with its minimum at $b=\sqrt{\mu r_0}$. The corresponding binding is

$$B\to\frac{1}{2\pi\alpha}\left[\frac12\ln(32\pi\alpha\mu)-\frac32\right].$$

The disc average has $b\to\sqrt{3\mu r_0}$ in the same limit, a radius too small by $\sqrt3$ compared with this minimum. Since the trial energy bounds the ground state from above, the binding at fixed $\alpha$ grows at least logarithmically with mass. The mass-independent limit $3/(4\pi\alpha)$ is thus a product of the disc average, not a property of $\epsilon(q)=1+2\pi\alpha q$.

The difference is already visible at the assumed parameters. Doubling $\mu$ raises the disc-average binding by 12.9 meV and the free-radius binding by 70.3 meV.

My conclusion for this model monolayer: I would keep the disc formula for the scale $1/\alpha$ of the 1s binding, and I would not use it to read off how that binding depends on mass.